# The linear Stark shift of a symmetric top, and parity: verification in Python

```python
"""
Result under test: a symmetric top with dipole mu along its axis n, in a
static field F along Z, has the first-order shift -mu*F*K*M/(J(J+1)).
J: total angular momentum, K: its projection on n, M: its projection on Z.
H0 = B*J^2 + (A-B)*K^2, interaction = -mu*F*cos(theta), hbar = 1.
Inversion turns K into -K. If the two parities are split by Delta, the
shift must be quadratic in weak fields and linear in stronger ones.
Energies are in microhartree (uEh); mu and F are in atomic units.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants

# ---- operator relations, from differential operators in Euler angles ----
th, ph, ch = sp.symbols("theta phi chi", real=True)


def JX(f):
    return -sp.I * (-sp.cos(ph) * sp.cot(th) * sp.diff(f, ph)
                    - sp.sin(ph) * sp.diff(f, th)
                    + sp.cos(ph) / sp.sin(th) * sp.diff(f, ch))


def JY(f):
    return -sp.I * (-sp.sin(ph) * sp.cot(th) * sp.diff(f, ph)
                    + sp.cos(ph) * sp.diff(f, th)
                    + sp.sin(ph) / sp.sin(th) * sp.diff(f, ch))


def JZ(f):
    return -sp.I * sp.diff(f, ph)


J_ops = [JX, JY, JZ]
n_vec = [sp.sin(th) * sp.cos(ph), sp.sin(th) * sp.sin(ph), sp.cos(th)]
for i in range(3):
    for j in range(3):
        expected = sum(sp.I * sp.LeviCivita(i, j, k) * n_vec[k]
                       for k in range(3))
        assert sp.simplify(J_ops[i](n_vec[j]) - expected) == 0


def J2_polar(f, K, M):
    """J^2 acting on the theta factor of f*exp(i*M*phi + i*K*chi)."""
    pot = (M**2 + K**2 - 2 * M * K * sp.cos(th)) / sp.sin(th)**2
    return -sp.diff(f, th, 2) - sp.cot(th) * sp.diff(f, th) + pot * f


operator_error = 0.0
trials = [(sp.exp(th / 3) * (2 + th**2), 2, 3, 0.7),
          (sp.sin(2 * th) + th**3, -1, 2, 1.9)]
for f, K, M, angle in trials:
    phase = sp.exp(sp.I * (M * ph + K * ch))
    psi = f * phase
    point = {th: angle, ph: 0.4, ch: 1.1}
    squares = sum(op(op(psi)) for op in J_ops)
    axis_part = sum(n_vec[i] * J_ops[i](psi) for i in range(3))
    c = sp.cos(th)

    def L(g):
        return J2_polar(g, K, M)

    double_comm = L(L(c * f)) - 2 * L(c * L(f)) + c * L(L(f))
    right_side = 2 * (L(c * f) + c * L(f)) - 4 * K * M * f
    for difference in (squares - L(f) * phase, axis_part - K * psi,
                       double_comm - right_side):
        value = abs(complex(sp.N(difference.subs(point), 30)))
        operator_error = max(operator_error, value)
assert operator_error < 1e-9

# ---- polar-angle equation on a grid, symmetric finite volumes ----
N = 4000
h = np.pi / N
theta = (np.arange(N) + 0.5) * h
cosine, sine = np.cos(theta), np.sin(theta)
edge = np.sin(np.arange(N + 1) * h)
B, A = 1.0, 5.0


def solve_top(K, M, muF=0.0, count=4):
    """Lowest levels in one (K, M) block and their grid vectors."""
    pot = (M**2 + K**2 - 2 * M * K * cosine) / sine**2
    diagonal = B * ((edge[:-1] + edge[1:]) / (h**2 * sine) + pot)
    diagonal = diagonal + (A - B) * K**2 - muF * cosine
    off = -B * edge[1:-1] / (h**2 * np.sqrt(sine[:-1] * sine[1:]))
    return eigh_tridiagonal(diagonal, off, select="i",
                            select_range=(0, count - 1))


level_error = 0.0
cosine_error = 0.0
number_tested = 0
for K in range(-3, 4):
    for M in range(-3, 4):
        J_min = max(abs(K), abs(M))
        E, v = solve_top(K, M, count=4 - J_min)
        for s, J in enumerate(range(J_min, 4)):
            exact_E = B * J * (J + 1) + (A - B) * K**2
            mean = np.sum(cosine * v[:, s]**2)
            formula = K * M / (J * (J + 1)) if J > 0 else 0.0
            level_error = max(level_error, abs(E[s] - exact_E))
            cosine_error = max(cosine_error, abs(mean - formula))
            number_tested += 1
# The grid error is of order h^2, about 1e-6, times a modest factor.
assert level_error < 5e-5 and cosine_error < 2e-5

mu, F = 0.6, 1e-7
muF = mu * F * 1e6
hartree_hz = physical_constants["hartree-hertz relationship"][0]
MHz_per_uEh = hartree_hz * 1e-12
field_unit = physical_constants["atomic unit of electric field"][0]
debye_SI = 1e-21 / physical_constants["speed of light in vacuum"][0] \
    if "speed of light in vacuum" in physical_constants else None
print("B = %.1f uEh, A = %.1f uEh" % (B, A))
print("mu = %.2f a.u., F = %.1e a.u." % (mu, F))
print("F in laboratory units = %.1f V/cm" % (F * field_unit / 100))
print("mu*F = %.4f uEh" % muF)
print("1 uEh / h = %.2f MHz" % MHz_per_uEh)
print("states tested without field (J<=3):", number_tested)
print("largest error of mean cos(theta): %.1e" % cosine_error)
print("Shifts in uEh; odd and even parts under F -> -F")
print(" J  K  M  mean_cos  first_order   odd_part   even_part  2nd_sum")
for J, K, M in [(1, 1, 1), (1, 1, 0), (1, 1, -1), (2, 1, 2), (2, 2, 2)]:
    E0, v0 = solve_top(K, M)
    E_plus = solve_top(K, M, muF)[0][0]
    E_minus = solve_top(K, M, -muF)[0][0]
    odd = (E_plus - E_minus) / 2
    even = (E_plus + E_minus) / 2 - E0[0]
    elements = v0.T @ (cosine[:, None] * v0)
    second = np.sum((muF * elements[0, 1:])**2 / (E0[0] - E0[1:]))
    first = -muF * K * M / (J * (J + 1))
    # Third-order terms in the odd part are of order 1e-6 uEh.
    assert abs(odd - first) < 1e-5
    assert abs(even - second) < 0.01 * abs(second)
    print("%2d %2d %2d %9.5f %12.6f %11.6f %11.3e %10.3e"
          % (J, K, M, elements[0, 0], first, odd, even, second))
    if (J, K, M) == (1, 1, 1):
        main_shift = first
print("main shift J=K=M=1: %.4f uEh = %.1f MHz"
      % (main_shift, main_shift * MHz_per_uEh))

# ---- parity partners K = +1 and K = -1 at M = 1, split by Delta ----
Delta = 0.006
count = 5
E_p, v_p = solve_top(1, 1, count=count)
E_m, v_m = solve_top(-1, 1, count=count)
cos_p = v_p.T @ (cosine[:, None] * v_p)
cos_m = v_m.T @ (cosine[:, None] * v_m)
zero = np.zeros((count, count))
cos_all = np.block([[cos_p, zero], [zero, cos_m]])
# Inversion sends theta to pi-theta and K to -K: reverse the grid.
flip = v_m.T @ v_p[::-1]
parity = np.block([[zero, flip.T], [flip, zero]])
H_free = np.diag(np.concatenate([E_p, E_m]))
assert np.allclose(parity @ parity, np.eye(2 * count), atol=1e-6)
assert np.allclose(parity @ H_free, H_free @ parity, atol=1e-5)
assert np.allclose(parity @ cos_all, -cos_all @ parity, atol=1e-6)


def doublet(field):
    H = H_free + Delta / 2 * parity - mu * field * 1e6 * cos_all
    E, c = np.linalg.eigh((H + H.T) / 2)
    return E[:2], c[:, :2]


E_zero, c_zero = doublet(0.0)
between = c_zero.T @ cos_all @ c_zero
a = 1 * 1 / (1 * 2)
assert np.max(np.abs(np.diag(between))) < 1e-5
assert abs(abs(between[0, 1]) - a) < 1e-5
F_cross = Delta * 1e-6 / (2 * a * mu)
print("Parity doublet J=1, |K|=1, M=1: Delta = %.4f uEh" % Delta)
print("Delta / h = %.2f MHz" % (Delta * MHz_per_uEh))
print("largest |mean cos| in the two parity states: %.5f"
      % np.max(np.abs(np.diag(between))))
print("|matrix element of cos| between them: %.5f" % abs(between[0, 1]))
print("crossover field = %.2e a.u. = %.1f V/cm"
      % (F_cross, F_cross * field_unit / 100))
print("Lower state: shift in uEh and mean cos, full and two-state")
print("  F (a.u.)   shift_full   shift_two   cos_full  cos_two")
for field in [5e-10, 1e-9, 1e-8, 1e-7]:
    E, c = doublet(field)
    coupling = a * mu * field * 1e6
    root = np.hypot(Delta / 2, coupling)
    shift_full = E[0] - E_zero[0]
    shift_two = Delta / 2 - root
    cos_full = c[:, 0] @ cos_all @ c[:, 0]
    cos_two = a * coupling / root
    assert abs((E[1] - E[0]) / (2 * root) - 1) < 2e-4
    # Mixing with J=2, left out of the two-state formulas, adds a shift
    # of order (mu*F)^2/B and an orientation of order mu*F/B.
    strength = mu * field * 1e6
    assert abs(shift_full - shift_two) < 0.1 * strength**2 / B + 1e-8
    assert abs(cos_full - cos_two) < 0.1 * strength / B + 1e-5
    print("%10.1e %12.4e %11.4e %10.5f %8.5f"
          % (field, shift_full, shift_two, cos_full, cos_two))


def growth(field):
    """Factor by which the lower shift grows when the field doubles."""
    low = doublet(field)[0][0] - E_zero[0]
    high = doublet(2 * field)[0][0] - E_zero[0]
    return high / low


weak, strong = growth(5e-10), growth(1e-7)
assert abs(weak - 4) < 0.03 and abs(strong - 2) < 0.15
print("shift ratio on doubling F from 5e-10 a.u.: %.3f" % weak)
print("shift ratio on doubling F from 1e-7 a.u.: %.3f" % strong)
print("all good")
```

Output:

```
B = 1.0 uEh, A = 5.0 uEh
mu = 0.60 a.u., F = 1.0e-07 a.u.
F in laboratory units = 514.2 V/cm
mu*F = 0.0600 uEh
1 uEh / h = 6579.68 MHz
states tested without field (J<=3): 84
largest error of mean cos(theta): 1.7e-07
Shifts in uEh; odd and even parts under F -> -F
 J  K  M  mean_cos  first_order   odd_part   even_part  2nd_sum
 1  1  1   0.50000    -0.030000   -0.029999  -1.350e-04 -1.350e-04
 1  1  0   0.00000    -0.000000    0.000000  -1.800e-04 -1.800e-04
 1  1 -1  -0.50000     0.030000    0.029999  -1.350e-04 -1.350e-04
 2  1  2   0.33333    -0.020000   -0.020000  -7.619e-05 -7.619e-05
 2  2  2   0.66667    -0.040000   -0.040000  -4.762e-05 -4.762e-05
main shift J=K=M=1: -0.0300 uEh = -197.4 MHz
Parity doublet J=1, |K|=1, M=1: Delta = 0.0060 uEh
Delta / h = 39.48 MHz
largest |mean cos| in the two parity states: 0.00000
|matrix element of cos| between them: 0.50000
crossover field = 1.00e-08 a.u. = 51.4 V/cm
Lower state: shift in uEh and mean cos, full and two-state
  F (a.u.)   shift_full   shift_two   cos_full  cos_two
   5.0e-10  -3.7511e-06 -3.7477e-06    0.02499  0.02497
   1.0e-09  -1.4976e-05 -1.4963e-05    0.04980  0.04975
   1.0e-08  -1.2440e-03 -1.2426e-03    0.35400  0.35355
   1.0e-07  -2.7284e-02 -2.7150e-02    0.50198  0.49752
shift ratio on doubling F from 5e-10 a.u.: 3.993
shift ratio on doubling F from 1e-7 a.u.: 2.111
all good
```
